# Strongly dephased nonlocal spin signals in an oblique magnetic field: a numerical check

```python
"""
Result under test: in a diffusive channel with a strong field along unit vector b,
the nonlocal spin signal between point contacts a distance L apart tends to
  (m_det.b)(b.m_inj) exp(-L sqrt(G_b/D)) / (2 sqrt(D G_b)),   G_b = b.Gamma.b
Gamma: spin relaxation tensor, D: diffusion constant, m: contact magnetizations.
For isotropic Gamma and collinear m the ratio to zero field is cos^2(beta),
beta being the angle between b and the easy axis y; z is the channel normal.
zeta = (out-of-plane spin lifetime) / (in-plane spin lifetime).
Internal units: micrometre, nanosecond, tesla.
The reference is a grid solution of the full three-component diffusion equation.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import lambertw, spence

# ---------- inputs: rough typical values for graphene on oxide ----------
D_cm2_s = 200.0
D = D_cm2_s * 1e8 / 1e9          # um^2/ns
tau = 0.5                        # in-plane spin lifetime, ns
L = 10.0                         # contact separation, um
B = 0.15                         # field, T
B_aniso = 1.5                    # out-of-plane anisotropy field of electrodes, T
temperature = 300.0              # K
density_cm2 = 2e12               # carriers per cm^2
velocity = 1e6                   # band velocity, m/s
width = 1.0                      # channel width, um
R_contact = 20e3                 # contact resistance, ohm
lam = np.sqrt(D * tau)
easy = np.array([0.0, 1.0, 0.0])


def larmor(field):
    """Precession rate in rad/ns for g = 2."""
    mu_b = const.physical_constants["Bohr magneton"][0]
    return 2 * mu_b * field / const.hbar * 1e-9


omega = larmor(B)


def direction(angle):
    """Unit vector in the y-z plane at the given angle from y."""
    return np.array([0.0, np.cos(angle), np.sin(angle)])


def uniaxial(zeta):
    return np.diag([1 / tau, 1 / tau, 1 / (zeta * tau)])


def bloch(gamma, rate, b):
    """Relaxation minus precession: M s = Gamma s - rate * (b x s)."""
    cross = np.array([[0, -b[2], b[1]], [b[2], 0, -b[0]], [-b[1], b[0], 0]])
    return gamma - rate * cross


# ---------- road 1: finite-volume solution of -D s'' + M s = m delta(x) ----------
step, margin = 0.025, 40.0
i_inj = int(round(margin / step))
i_det = i_inj + int(round(L / step))
n_nodes = i_det + i_inj + 1
diagonal = np.full(n_nodes, 2.0)
diagonal[[0, -1]] = 1.0
off = -np.ones(n_nodes - 1)
stiffness = diags([off, diagonal, off], [-1, 0, 1]) * (D / step**2)
contact_nodes = np.zeros(n_nodes)
contact_nodes[[i_inj, i_det]] = 1 / step


def grid_signal(matrix, m_inj, m_det, sink=0.0):
    scalar_part = stiffness + sink * diags(contact_nodes)
    system = kron(scalar_part, identity(3)) + kron(identity(n_nodes), csc_matrix(matrix))
    source = np.zeros(3 * n_nodes)
    source[3 * i_inj:3 * i_inj + 3] = m_inj / step
    spin = spsolve(system.tocsc(), source)
    return m_det @ spin[3 * i_det:3 * i_det + 3]


# ---------- road 2: derived formulas ----------
def matrix_signal(matrix, m_inj, m_det):
    values, vectors = np.linalg.eig(matrix.astype(complex))
    response = np.exp(-L * np.sqrt(values / D)) / (2 * np.sqrt(D * values))
    return (m_det @ vectors @ (response * np.linalg.solve(vectors, m_inj))).real


def scalar_signal(rate, distance=L):
    return np.exp(-distance * np.sqrt(rate / D)) / (2 * np.sqrt(D * rate))


def strong_signal(gamma, b, m_inj, m_det):
    return (m_det @ b) * (b @ m_inj) * scalar_signal(b @ gamma @ b)


def strong_ratio(beta, zeta, tilt=0.0):
    u = np.sqrt(np.cos(beta)**2 + np.sin(beta)**2 / zeta)
    return np.cos(beta - tilt)**2 / u * np.exp(-(L / lam) * (u - 1))


def transverse_factor(rate):
    k = np.sqrt(1 + 1j * rate * tau)
    return np.exp(-(L / lam) * (k - 1)) / k


def tilt_angle(beta, field):
    def torque(g):
        return field * np.sin(beta - g) - B_aniso * np.sin(g) * np.cos(g)
    return brentq(torque, 0.0, min(beta, np.pi / 4), xtol=1e-13)


def zeta_from_ratio(ratio, beta, tilt=0.0):
    a = L / lam
    r = ratio / np.cos(beta - tilt)**2
    u = lambertw(a * np.exp(a) / r).real / a
    return np.sin(beta)**2 / (u**2 - np.cos(beta)**2)


# ---------- test: matrix solution for a general tensor and general directions ----------
gamma_general = np.array([[2.0, 0.5, 0.3], [0.5, 3.0, -0.4], [0.3, -0.4, 4.0]])
b_general = np.array([1.0, 2.0, 2.0]) / 3
m_other = np.array([0.6, 0.8, 0.0])
for rate in (1.0, 5.0, omega):
    M = bloch(gamma_general, rate, b_general)
    from_grid = grid_signal(M, easy, m_other)
    assert abs(matrix_signal(M, easy, m_other) / from_grid - 1) < 2e-3

# ---------- test: strong-field limit and the order of its error ----------
def limit_error(rate, m_det):
    full = matrix_signal(bloch(gamma_general, rate, b_general), easy, m_det)
    return full / strong_signal(gamma_general, b_general, easy, m_det) - 1


assert abs(limit_error(800.0, m_other)) < 2e-3
assert abs(limit_error(800.0, easy)) < 1e-4
assert abs(limit_error(400.0, m_other) / limit_error(800.0, m_other) - 2) < 0.1
assert abs(limit_error(400.0, easy) / limit_error(800.0, easy) - 4) < 0.2
# a collinear signal is even in the field, a non-collinear one is not
plus, minus = (bloch(gamma_general, s * 5.0, b_general) for s in (1, -1))
assert abs(grid_signal(plus, easy, easy) / grid_signal(minus, easy, easy) - 1) < 1e-8
assert abs(grid_signal(plus, easy, m_other) / grid_signal(minus, easy, m_other) - 1) > 1e-3

# ---------- test: second-order shift of slow rate and weight, uniaxial tensor ----------
for zeta in (0.5, 2.0):
    angle, rate = np.radians(60), 200.0
    c2, s2 = np.cos(angle)**2, np.sin(angle)**2
    delta = 1 / tau - 1 / (zeta * tau)
    gamma, b = uniaxial(zeta), direction(angle)
    values, vectors = np.linalg.eig(bloch(gamma, rate, b))
    slow = np.argmin(abs(values.imag))
    weight = ((easy @ vectors[:, slow]) * (np.linalg.inv(vectors)[slow] @ easy)).real
    shift = values[slow].real - b @ gamma @ b
    assert abs(shift / (-delta**3 * s2**2 * c2 / rate**2) - 1) < 0.01
    predicted = c2 * delta**2 * s2 * (c2 - 2 * s2) / rate**2
    assert abs((weight - c2) / predicted - 1) < 0.01

# ---------- test: isotropic result at weak and strong field ----------
reference = grid_signal(uniaxial(1.0), easy, easy)
for field in (0.01, B):
    for degrees in (35, 70):
        angle = np.radians(degrees)
        M = bloch(uniaxial(1.0), larmor(field), direction(angle))
        exact = np.cos(angle)**2 + np.sin(angle)**2 * transverse_factor(larmor(field)).real
        assert abs(grid_signal(M, easy, easy) / reference - exact) < 3e-4

# ---------- test: dephasing as an average over diffusive arrival times ----------
dt = 5e-5
times = np.arange(1, 400001) * dt
arrival = np.exp(-L**2 / (4 * D * times) - times / tau) / np.sqrt(4 * np.pi * D * times)
arrival /= arrival.sum()
mean_time = arrival @ times
spread_time = np.sqrt(arrival @ (times - mean_time)**2)
assert abs(arrival @ np.cos(omega * times) - transverse_factor(omega).real) < 1e-7
assert abs(spread_time**2 / (L / lam * tau**2 / 4 + tau**2 / 2) - 1) < 1e-5
decay_length = lam / np.sqrt(1 + 1j * omega * tau).real
decay_limit = np.sqrt(2 * D / omega)
strong_rate = 1e4 / tau
assert abs(lam / np.sqrt(1 + 1j * strong_rate * tau).real
           / np.sqrt(2 * D / strong_rate) - 1) < 1e-3

# ---------- test: magnet tilt from torque against energy minimum ----------
for degrees in (30, 60, 90):
    angle = np.radians(degrees)
    lowest = minimize_scalar(
        lambda g: -B * np.cos(angle - g) + 0.5 * B_aniso * np.sin(g)**2,
        bounds=(-0.2, 0.8), method="bounded", options={"xatol": 1e-10}).x
    assert abs(lowest - tilt_angle(angle, B)) < 1e-5

# ---------- worked example ----------
print("INPUTS (rough typical values)")
print(f"diffusion constant        {D_cm2_s:.0f} cm2/s")
print(f"in-plane spin lifetime    {tau:.2f} ns")
print(f"contact separation L      {L:.1f} um")
print(f"field B                   {B:.2f} T")
print(f"magnet anisotropy field   {B_aniso:.2f} T")
print(f"temperature               {temperature:.0f} K")
print(f"carrier density           {density_cm2:.1e} cm^-2")
print(f"band velocity             {velocity:.1e} m/s")
print(f"channel width             {width:.1f} um")
print(f"contact resistance        {R_contact/1e3:.0f} kohm")
print("DEPHASING (isotropic)")
print(f"relaxation length         {lam:.3f} um = {lam*1e4:.0f} angstrom")
print(f"L / relaxation length     {L/lam:.3f}")
print(f"Larmor rate               {omega:.2f} rad/ns")
print(f"Larmor rate * lifetime    {omega*tau:.2f}")
print(f"mean arrival time         {mean_time:.3f} ns")
print(f"arrival time spread       {spread_time:.3f} ns")
print(f"precession angle spread   {omega*spread_time:.1f} rad")
print(f"transverse decay length   {decay_length:.3f} um")
print(f"its strong-field form     {decay_limit:.3f} um")
print(f"transverse factor Re h    {transverse_factor(omega).real:.5f}")

print("SIGNAL / ZERO-FIELD SIGNAL")
print("zeta beta | rigid: formula grid | tilted: formula grid")
recovered = {}
for zeta in (0.5, 1.0, 2.0):
    gamma = uniaxial(zeta)
    zero_field = grid_signal(gamma, easy, easy)
    for degrees in (30, 45, 60, 75, 90):
        angle = np.radians(degrees)
        tilt = tilt_angle(angle, B)
        M = bloch(gamma, omega, direction(angle))
        magnet = direction(tilt)
        rigid_grid = grid_signal(M, easy, easy) / zero_field
        tilted_grid = grid_signal(M, magnet, magnet) / zero_field
        rigid, tilted = strong_ratio(angle, zeta), strong_ratio(angle, zeta, tilt)
        assert abs(rigid - rigid_grid) < 3e-3
        assert abs(tilted - tilted_grid) < 3e-3
        print(f"{zeta:.1f}  {degrees:2d} | {rigid:.4f} {rigid_grid:.4f}"
              f" | {tilted:.4f} {tilted_grid:.4f}")
        if degrees == 60:
            recovered[zeta] = (zeta_from_ratio(tilted_grid, angle, tilt),
                               zeta_from_ratio(tilted_grid, angle))
print("ZETA RECOVERED FROM TILTED GRID SIGNAL AT 60 deg")
for zeta, (with_tilt, without_tilt) in recovered.items():
    assert abs(with_tilt / zeta - 1) < 0.03
    assert abs(without_tilt / zeta - 1) > abs(with_tilt / zeta - 1)
    print(f"true {zeta:.1f}: tilt included {with_tilt:.3f}, ignored {without_tilt:.3f}")
print("FIELD CHOICE: |h|, tilt at 60 deg, rise of cos^2")
sixty = np.radians(60)
for field in (0.05, 0.10, 0.15):
    g = tilt_angle(sixty, field)
    rise = np.cos(sixty - g)**2 / np.cos(sixty)**2 - 1
    print(f"{field:.2f} T: {abs(transverse_factor(larmor(field))):.4f},"
          f" {np.degrees(g):.2f} deg, {100*rise:.1f} %")

# ---------- sizes of neglected effects ----------
hbar_v = const.hbar * velocity
density = density_cm2 * 1e4
fermi = hbar_v * np.sqrt(np.pi * density)                   # J
states = 2 * fermi / (np.pi * hbar_v**2)                    # per J per m^2
D_si = D_cm2_s * 1e-4
conductivity = const.e**2 * states * D_si                   # S per square
R_sheet = 1 / conductivity
mobility = conductivity / (density * const.e)               # m^2/(V s)
thermal = const.k * temperature


def net_filling(eta):
    """Electrons minus holes for linear bands, in units 2 (kT)^2/(pi (hbar v)^2)."""
    return -spence(1 + np.exp(eta)) + spence(1 + np.exp(-eta))


# doping fixes electrons minus holes; this sets the chemical potential at finite T
target = 0.5 * (fermi / thermal)**2
mu_thermal = thermal * brentq(lambda eta: net_filling(eta) - target,
                              0.0, fermi / thermal + 1, xtol=1e-12)
energy = np.linspace(-40 * thermal, mu_thermal + 40 * thermal, 400001)
occupied = 1 / (np.exp((energy - mu_thermal) / thermal) + 1)
net = np.where(energy > 0, occupied, occupied - 1)
net_density = np.sum(2 * abs(energy) / (np.pi * hbar_v**2) * net) * (energy[1] - energy[0])
assert abs(net_density / density - 1) < 1e-6

sink = D * R_sheet / (width * R_contact)                    # um/ns


def sunk(rate):
    near, far = scalar_signal(rate, 0.0), scalar_signal(rate)
    return far / ((1 + sink * near)**2 - (sink * far)**2)


gamma, b = uniaxial(0.5), direction(sixty)
slow_rate, base_rate = b @ gamma @ b, 1 / tau
change = (sunk(slow_rate) / sunk(base_rate)) / (scalar_signal(slow_rate)
                                             / scalar_signal(base_rate))
M = bloch(gamma, omega, b)
grid_change = (grid_signal(M, easy, easy, sink) / grid_signal(gamma, easy, easy, sink)) / (
    grid_signal(M, easy, easy) / grid_signal(gamma, easy, easy))
assert abs(change - grid_change) < 5e-3
collision_time = 2 * D_si / velocity**2 * 1e9               # ns
print("NEGLECTED EFFECTS")
print(f"sheet resistance          {R_sheet/1e3:.2f} kohm")
print(f"mobility                  {mobility*1e4:.0f} cm2/Vs")
print(f"contacts, ratio at 60 deg {100*(change-1):+.1f} % (zeta 0.5)")
print(f"orbital (mobility*B)^2    {(mobility*B)**2:.1e}")
print(f"Fermi energy              {fermi/const.e:.3f} eV")
print(f"thermal energy            {thermal/const.e:.4f} eV")
print(f"thermal shift of mu       {100*(mu_thermal/fermi-1):.1f} %")
print(f"Zeeman splitting          {const.hbar*omega*1e9/const.e:.2e} eV")
print(f"precession per collision  {omega*collision_time:.1e} rad")
print("all good")
```

It prints:

```
INPUTS (rough typical values)
diffusion constant        200 cm2/s
in-plane spin lifetime    0.50 ns
contact separation L      10.0 um
field B                   0.15 T
magnet anisotropy field   1.50 T
temperature               300 K
carrier density           2.0e+12 cm^-2
band velocity             1.0e+06 m/s
channel width             1.0 um
contact resistance        20 kohm
DEPHASING (isotropic)
relaxation length         3.162 um = 31623 angstrom
L / relaxation length     3.162
Larmor rate               26.38 rad/ns
Larmor rate * lifetime    13.19
mean arrival time         1.041 ns
arrival time spread       0.568 ns
precession angle spread   15.0 rad
transverse decay length   1.186 um
its strong-field form     1.231 um
transverse factor Re h    -0.00092
SIGNAL / ZERO-FIELD SIGNAL
zeta beta | rigid: formula grid | tilted: formula grid
0.5  30 | 0.4619 0.4616 | 0.4857 0.4856
0.5  45 | 0.2006 0.1997 | 0.2270 0.2262
0.5  60 | 0.0681 0.0670 | 0.0884 0.0874
0.5  75 | 0.0140 0.0130 | 0.0254 0.0245
0.5  90 | 0.0000 -0.0009 | 0.0019 0.0010
1.0  30 | 0.7500 0.7498 | 0.7887 0.7886
1.0  45 | 0.5000 0.4995 | 0.5659 0.5655
1.0  60 | 0.2500 0.2493 | 0.3246 0.3240
1.0  75 | 0.0670 0.0661 | 0.1215 0.1207
1.0  90 | 0.0000 -0.0009 | 0.0100 0.0091
2.0  30 | 0.9835 0.9833 | 1.0343 1.0342
2.0  45 | 0.8819 0.8813 | 0.9981 0.9976
2.0  60 | 0.6132 0.6118 | 0.7962 0.7949
2.0  75 | 0.2151 0.2138 | 0.3903 0.3888
2.0  90 | 0.0000 -0.0009 | 0.0357 0.0348
ZETA RECOVERED FROM TILTED GRID SIGNAL AT 60 deg
true 0.5: tilt included 0.497, ignored 0.561
true 1.0: tilt included 0.999, ignored 1.190
true 2.0: tilt included 1.997, ignored 2.616
FIELD CHOICE: |h|, tilt at 60 deg, rise of cos^2
0.05 T: 0.0585, 1.63 deg, 10.0 %
0.10 T: 0.0071, 3.20 deg, 19.9 %
0.15 T: 0.0014, 4.73 deg, 29.8 %
NEGLECTED EFFECTS
sheet resistance          1.29 kohm
mobility                  2424 cm2/Vs
contacts, ratio at 60 deg +4.7 % (zeta 0.5)
orbital (mobility*B)^2    1.3e-03
Fermi energy              0.165 eV
thermal energy            0.0259 eV
thermal shift of mu       -4.1 %
Zeeman splitting          1.74e-05 eV
precession per collision  1.1e-03 rad
all good
```
